# Racah-normalised tensors from powers of J+ and their reduced elements: test program

```python
"""
Result under test: for angular momentum j and integer rank k <= 2j, the tensor
  T_k = (-1)^k sqrt((2k)!)/(2^k k!) J+^k,
  [J-, T_q] = sqrt(k(k+1)-q(q-1)) T_(q-1)
has the reduced element  2^(-k) sqrt((2j+k+1)!/(2j-k)!)  in the convention
  <j m'|T_q|j m> = (-1)^(j-m') 3j(j k j; -m' q m) <j||T||j>,   hbar = 1.
The prefactor is the Racah one: the same steps applied to (x+iy)^k give
harmonics C_q with C_0 = r^k P_k(z/r).
Example: first-order levels, within l = 2, of an electron on a sphere between
two charges -e on the z axis; mixing with other l is left out.
Matrices use the basis order m = j, j-1, ..., -j; twoj means 2j.
"""
from math import factorial, comb, sqrt, pi
import numpy as np
import sympy as sp
from sympy.physics.wigner import wigner_3j
from scipy import constants as const
from scipy.special import lpmv, eval_legendre


def comm(a, b):
    return a @ b - b @ a


def spin_matrices(twoj):
    j = twoj / 2
    m = j - np.arange(twoj + 1)
    jz = np.diag(m)
    jp = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return jz, jp, jp.T.copy()


def racah_constant(k):
    return (-1) ** k * sqrt(factorial(2 * k)) / (2 ** k * factorial(k))


def build_tensor(twoj, k):
    jz, jp, jm = spin_matrices(twoj)
    t = {k: racah_constant(k) * np.linalg.matrix_power(jp, k)}
    for q in range(k, -k, -1):
        t[q - 1] = comm(jm, t[q]) / sqrt(k * (k + 1) - q * (q - 1))
    return t


def reduced_formula(twoj, k):
    return sqrt(factorial(twoj + k + 1) / factorial(twoj - k)) / 2 ** k


def three_j(twoj, k, twomp, q, twom):
    h = sp.Rational(1, 2)
    return float(wigner_3j(twoj * h, k, twoj * h, -twomp * h, q, twom * h))


# Tensor property, matrix elements, traces and sign for j = 1/2 ... 7/2.
# Relative tolerance 1e-9 allows for rounding in up to 14 nested commutators.
TOL = 1e-9
worst = 0.0
n_elements = 0
for twoj in range(1, 8):
    jz, jp, jm = spin_matrices(twoj)
    for k in range(twoj + 1):
        t = build_tensor(twoj, k)
        red = reduced_formula(twoj, k)
        zero = np.zeros_like(jz)
        for q in range(-k, k + 1):
            up = sqrt(k * (k + 1) - q * (q + 1)) * t.get(q + 1, zero)
            assert np.abs(comm(jz, t[q]) - q * t[q]).max() < TOL * red
            assert np.abs(comm(jp, t[q]) - up).max() < TOL * red
            assert np.abs(t[q].T - (-1) ** q * t[-q]).max() < TOL * red
            norm2 = np.sum(t[q] ** 2)
            assert abs(norm2 * (2 * k + 1) / red ** 2 - 1) < TOL
            for row in range(twoj + 1):
                col = row + q
                if 0 <= col <= twoj:
                    twomp, twom = twoj - 2 * row, twoj - 2 * col
                    expected = (-1) ** row * red * three_j(
                        twoj, k, twomp, q, twom)
                    dev = abs(t[q][row, col] - expected) / red
                    worst = max(worst, dev)
                    n_elements += 1
        assert np.abs(comm(jm, t[-k])).max() < TOL * red
        power = np.linalg.matrix_power(jp, k)
        trace_formula = factorial(k) ** 2 * comb(twoj + k + 1, 2 * k + 1)
        assert abs(np.sum(power ** 2) / trace_formula - 1) < TOL
        top = factorial(twoj) / (2 ** k * factorial(twoj - k))
        assert abs(t[0][0, 0] - top) < TOL * red
        assert three_j(twoj, k, twoj, 0, twoj) > 0
    assert np.abs(np.linalg.matrix_power(jp, twoj + 1)).max() == 0
assert worst < TOL

# Cartesian forms, including the ordering term in rank 3.
for twoj in range(3, 8):
    jz, jp, jm = spin_matrices(twoj)
    jsq = twoj / 2 * (twoj / 2 + 1) * np.eye(twoj + 1)
    t1, t2, t3 = (build_tensor(twoj, k) for k in (1, 2, 3))
    assert np.allclose(t1[0], jz, atol=1e-9)
    assert np.allclose(t2[0], (3 * jz @ jz - jsq) / 2, atol=1e-9)
    assert np.allclose(t2[1], -sqrt(3 / 8) * (jp @ jz + jz @ jp), atol=1e-9)
    cubic = (5 * jz @ jz @ jz - 3 * jsq @ jz + jz) / 2
    assert np.allclose(t3[0], cubic, atol=1e-9)

# Racah constant: lower (x+iy)^k with the differential operator L-.
x, y, z = sp.symbols("x y z", real=True)
r = sp.symbols("r", positive=True)
r2 = x ** 2 + y ** 2 + z ** 2


def lower(f):
    fx, fy, fz = sp.diff(f, x), sp.diff(f, y), sp.diff(f, z)
    return sp.expand(-sp.I * (y * fz - z * fy) - (z * fx - x * fz))


for k in range(1, 5):
    pref = (-1) ** k * sp.sqrt(sp.factorial(2 * k))
    pref = pref / (2 ** k * sp.factorial(k))
    f = sp.expand(pref * (x + sp.I * y) ** k)
    harmonics = {k: f}
    for q in range(k, -k, -1):
        f = sp.expand(lower(f) / sp.sqrt(k * (k + 1) - q * (q - 1)))
        harmonics[q - 1] = f
    pk = sp.expand(r ** k * sp.legendre(k, z / r)).subs(r, sp.sqrt(r2))
    assert sp.expand(harmonics[0] - pk) == 0
    total = sum(sp.expand(g * sp.conjugate(g)) for g in harmonics.values())
    assert sp.expand(total - r2 ** k) == 0

# Worked example: direct Coulomb quadrature against operator equivalents.
ell = 2
radius = 0.8      # angstrom, sphere carrying the electron
distance = 2.0    # angstrom, each charge from the centre
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e10   # eV angstrom
nodes, weights = np.polynomial.legendre.leggauss(80)


def density(m):
    norm = (2 * ell + 1) / 2 * factorial(ell - m) / factorial(ell + m)
    return norm * lpmv(m, ell, nodes) ** 2


s2 = radius ** 2 + distance ** 2
cross = 2 * radius * distance * nodes
potential = coulomb * (1 / np.sqrt(s2 - cross) + 1 / np.sqrt(s2 + cross))
shift = 2 * coulomb / distance
direct = [np.sum(weights * density(m) * potential) - shift
          for m in range(ell + 1)]

levels = np.zeros(ell + 1)
rows = []
for k in (2, 4):
    strength = 2 * coulomb * radius ** k / distance ** (k + 1)
    stretched = np.sum(weights * density(ell) * eval_legendre(k, nodes))
    red_c = stretched / three_j(2 * ell, k, 2 * ell, 0, 2 * ell)
    red_t = reduced_formula(2 * ell, k)
    factor = red_c / red_t
    diag = np.diag(build_tensor(2 * ell, k)[0])
    t_diag = [diag[ell - m] for m in range(ell + 1)]
    levels += strength * factor * np.array(t_diag)
    rows.append((k, strength, red_c, red_t, factor, t_diag))
assert np.allclose(levels, direct, atol=1e-9)
assert abs(levels[0] + 2 * levels[1] + 2 * levels[2]) < 1e-9

print(f"matrix elements compared with 3j symbols: {n_elements}")
print(f"largest relative deviation: {worst:.1e}")
print("reduced elements from the formula (hbar = 1):")
for twoj in (1, 2, 3, 4):
    vals = [f"{reduced_formula(twoj, k):.5f}" for k in range(twoj + 1)]
    print(f"  j = {twoj / 2:.1f}, k = 0..{twoj}: " + ", ".join(vals))
print(f"sphere radius: {radius:.1f} angstrom")
print(f"charge distance from centre: {distance:.1f} angstrom")
print(f"Coulomb constant e^2/(4 pi eps0): {coulomb:.5f} eV angstrom")
print(f"common shift (k = 0): {shift:.5f} eV")
for k, strength, red_c, red_t, factor, t_diag in rows:
    print(f"k = {k}: field strength A_k = {strength:.5f} eV")
    print(f"  <2||C^k||2> = {red_c:.5f} (no unit)")
    print(f"  <2||T^k||2> = {red_t:.5f} (hbar = 1)")
    print(f"  equivalent factor, ratio C/T = {factor:.6f}")
    print("  <m|T^k_0|m> for |m| = 0, 1, 2: "
          + ", ".join(f"{v:.4f}" for v in t_diag))
for m in range(ell + 1):
    print(f"|m| = {m}: level from operators {levels[m]:.5f} eV, "
          f"direct quadrature {direct[m]:.5f} eV")
split = levels[0] - levels[2]
hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"total splitting E(0) - E(2): {split:.5f} eV")
print(f"total splitting converted: {split / hartree:.6f} hartree")
print("tests ok")
```

Printed output:

```
matrix elements compared with 3j symbols: 875
largest relative deviation: 7.9e-15
reduced elements from the formula (hbar = 1):
  j = 0.5, k = 0..1: 1.41421, 1.22474
  j = 1.0, k = 0..2: 1.73205, 2.44949, 2.73861
  j = 1.5, k = 0..3: 2.00000, 3.87298, 6.70820, 8.87412
  j = 2.0, k = 0..4: 2.23607, 5.47723, 12.54990, 25.09980, 37.64970
sphere radius: 0.8 angstrom
charge distance from centre: 2.0 angstrom
Coulomb constant e^2/(4 pi eps0): 14.39965 eV angstrom
common shift (k = 0): 14.39965 eV
k = 2: field strength A_k = 2.30394 eV
  <2||C^k||2> = -1.19523 (no unit)
  <2||T^k||2> = 12.54990 (hbar = 1)
  equivalent factor, ratio C/T = -0.095238
  <m|T^k_0|m> for |m| = 0, 1, 2: -3.0000, -1.5000, 3.0000
k = 4: field strength A_k = 0.36863 eV
  <2||C^k||2> = 1.19523 (no unit)
  <2||T^k||2> = 37.64970 (hbar = 1)
  equivalent factor, ratio C/T = 0.031746
  <m|T^k_0|m> for |m| = 0, 1, 2: 9.0000, -6.0000, 1.5000
|m| = 0: level from operators 0.76359 eV, direct quadrature 0.76359 eV
|m| = 1: level from operators 0.25892 eV, direct quadrature 0.25892 eV
|m| = 2: level from operators -0.64072 eV, direct quadrature -0.64072 eV
total splitting E(0) - E(2): 1.40431 eV
total splitting converted: 0.051607 hartree
tests ok
```
